# Large-Wave-Vector Spectrum of Self-Affine Interface Roughness and the Hurst Exponent: a numerical check

```python
"""
Large-wave-vector spectrum of a self-affine interface.

Result under test: if the height h has variance Delta^2 and autocovariance
C(r) = Delta^2 [1 - (r/Lambda)^(2H) + ...] at small r, with 0 < H < 1, then
S(q) = int d^2r C(r) exp(-i q.r) tends at large q to
4^(H+1) pi H Gamma(1+H)/Gamma(1-H) Delta^2 Lambda^(-2H) q^(-2-2H).
H: Hurst exponent, Lambda: correlation length, Delta: rms height.
Tests use Delta = Lambda = 1; the example uses nm and eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, rgamma, j0, factorial, ai_zeros

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(20)


def radial_nodes(q, r_max):
    """Gauss nodes on panels graded towards r=0, then half-periods of q."""
    half_period = np.pi / q
    edges = np.concatenate(([0.0], half_period * 2.0 ** -np.arange(40, 0, -1),
                            np.arange(half_period, r_max + half_period, half_period)))
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    r = mid[:, None] + half[:, None] * GAUSS_X
    return r.ravel(), (half[:, None] * GAUSS_W).ravel()


def surface_spectrum(covariance, q, r_max):
    r, w = radial_nodes(q, r_max)
    return 2 * np.pi * np.sum(w * r * covariance(r) * j0(q * r))


def line_spectrum(covariance, q, r_max):
    r, w = radial_nodes(q, r_max)
    return 2 * np.sum(w * covariance(r) * np.cos(q * r))


def stretched(H):
    """Stretched-exponential covariance and a radius where it is negligible."""
    return (lambda r: np.exp(-r ** (2 * H))), 40.0 ** (1 / (2 * H))


def power_coefficient(s, d):
    """Coefficient of q^(-s-d) in the d-dimensional transform of r^s."""
    return 2 ** (s + d) * np.pi ** (d / 2) * gamma((s + d) / 2) * rgamma(-s / 2)


def tail_amplitude(H):
    return 4 ** (H + 1) * np.pi * H * gamma(1 + H) / gamma(1 - H)


def tail_term(k, H, q, d):
    """Contribution of the k-th power in the expansion of exp(-r^(2H))."""
    s = 2 * H * k
    return (-1) ** k / factorial(k) * power_coefficient(s, d) * q ** (-d - s)


# --- tail exponent and prefactor against direct quadrature of C
print("TESTS (Delta = Lambda = 1, dimensionless)")
q_test = 100.0
for H in (0.3, 0.5, 0.7, 0.9):
    cov, r_max = stretched(H)
    numeric = surface_spectrum(cov, q_test, r_max)
    leading = tail_amplitude(H) * q_test ** (-2 - 2 * H)
    two_terms = leading + tail_term(2, H, q_test, 2)
    assert abs(numeric / leading - 1) < 0.07      # next term is of order q^(-2H)
    assert abs(numeric - two_terms) / leading < 1e-3   # third term, order q^(-4H)
    print(f"H={H}: amplitude {tail_amplitude(H):.4f}, S/tail at q=100: "
          f"{numeric/leading:.5f}, two-term {two_terms/leading:.5f}")

# --- comparison function: pure power tail up to an exponentially small error
for s in (1.4, 2.8):
    def comparison(r):
        inc = np.array([float(mp.gammainc(-s / 2, x * x)) for x in r])
        return r ** s * inc * rgamma(-s / 2)
    ratio = surface_spectrum(comparison, 10.0, 7.0) / (power_coefficient(s, 2) * 10.0 ** (-2 - s))
    assert abs(ratio - 1) < 1e-7
    print(f"comparison function s={s}: |transform/power - 1| at q=10 = {abs(ratio-1):.1e}")

# --- H = 1: Gaussian covariance has no power-law tail
gauss = surface_spectrum(lambda r: np.exp(-r ** 2), 6.0, 7.0)
assert abs(gauss / (np.pi * np.exp(-9.0)) - 1) < 1e-8
print(f"Gaussian covariance: S(q=6) = {gauss:.4e}")


# --- converse: structure function computed from a spectrum (1+q^2)^(-p/2)
def structure_from_spectrum(r, p):
    x, w = radial_nodes(1.0, 2000.0)
    q = x / r
    q_top = w.sum() / r          # weights add up to the end of the range
    body = np.sum(w / r * q * (1 + q ** 2) ** (-p / 2) * (1 - j0(x)))
    rest = (1 + q_top ** 2) ** (1 - p / 2) / (p - 2)   # J0 part is negligible here
    return (body + rest) / np.pi


for p in (2.6, 3.4, 5.0):
    slope = np.log2(structure_from_spectrum(2e-4, p) / structure_from_spectrum(1e-4, p))
    assert abs(slope - min(p - 2, 2.0)) < 0.01
    print(f"spectral exponent p={p}: structure function ~ r^{slope:.4f}")

# --- line scan: exponent 1+2H, by cosine transform and by slicing the surface tail
H = 0.7
cov, r_max = stretched(H)
line_numeric = line_spectrum(cov, q_test, r_max)
line_lead = tail_term(1, H, q_test, 1)
assert abs(line_numeric - line_lead - tail_term(2, H, q_test, 1)) / line_lead < 1e-3
sliced = tail_amplitude(H) / np.pi * quad(lambda y: (1 + y * y) ** (-1 - H), 0, np.inf)[0]
assert abs(sliced / (-power_coefficient(2 * H, 1)) - 1) < 1e-7
line_slope = -np.log2(line_spectrum(cov, 2 * q_test, r_max) / line_numeric)
assert abs(line_slope - (1 + 2 * H)) < 0.02
print(f"line scan, H=0.7: amplitude {sliced:.4f}, measured exponent {line_slope:.4f}")

# --- simulated profile with randomly placed sharp steps between two levels
rng = np.random.default_rng(1)
n_points, step_rate = 2 ** 21, 0.002
profile = (np.cumsum(rng.random(n_points) < step_rate) % 2).astype(float)
g2, g8 = [np.mean((profile[m:] - profile[:-m]) ** 2) for m in (2, 8)]
step_slope = np.log(g8 / g2) / np.log(4)
assert abs(step_slope - 1) < 0.02
power = np.abs(np.fft.rfft(profile - profile.mean())) ** 2 / n_points
wave = 2 * np.pi * np.arange(power.size) / n_points
band = (wave > 0.05) & (wave < 0.1)
expected_amplitude = 0.25 * 2 * step_rate * (-power_coefficient(1.0, 1))
period_ratio = np.mean(power[band] * wave[band] ** 2) / expected_amplitude
assert abs(period_ratio - 1) < 0.08   # about 4000 random steps: some 2 percent noise
print(f"stepped profile: G ~ r^{step_slope:.4f}, periodogram/tail = {period_ratio:.3f}")

# --- worked example: rough typical values for a Si(001)/SiO2 electron channel
rms, corr, H = 0.2, 1.5, 0.7                 # nm, nm, Hurst exponent
density_cm2, temperature = 1e13, 300.0       # cm^-2, K
m_t, m_l, eps_si, eps_ox = 0.19, 0.92, 11.7, 3.9
barrier, m_ox = 3.1, 0.5                     # eV, electron masses
density = density_cm2 * 1e-14                # nm^-2
cov, r_max = stretched(H)


def S_nm(q):
    return rms ** 2 * corr ** 2 * surface_spectrum(cov, q * corr, r_max)


amplitude = tail_amplitude(H) * rms ** 2 * corr ** (-2 * H)


def tail_nm(q):
    return amplitude * q ** (-2 - 2 * H)


def local_exponent(q):
    return -np.log(S_nm(q * np.exp(0.01)) / S_nm(q * np.exp(-0.01))) / 0.02


lattice = const.value("lattice parameter of silicon") * 1e9
atom_spacing, step_height = lattice / np.sqrt(2), lattice / 4
q_cut = np.pi / atom_spacing
k_fermi = np.sqrt(4 * np.pi * density / 4)   # two spins, two valleys
print("EXAMPLE (rough typical inputs)")
print(f"rms height {rms} nm, correlation length {corr} nm, H = {H}")
print(f"density {density_cm2:.1e} cm^-2, temperature {temperature:.0f} K")
print(f"masses {m_t}, {m_l} m_e; permittivities Si {eps_si}, oxide {eps_ox}")
print(f"tail amplitude {amplitude:.4f} nm^{2-2*H:.1f}, exponent {2+2*H:.1f}")
print(f"k_F = {k_fermi:.4f} nm^-1, 2k_F = {2*k_fermi:.4f} nm^-1, "
      f"2k_F*Lambda = {2*k_fermi*corr:.3f}")
print(f"atom spacing {atom_spacing:.4f} nm, cutoff pi/a = {q_cut:.3f} nm^-1")
print("q (nm^-1) | S (nm^4) | tail (nm^4) | S/tail | local p | (p-2)/2")
for q in (0.5, 2 * k_fermi, 2.0, 4.0, q_cut):
    p_loc = local_exponent(q)
    print(f"{q:.3f} | {S_nm(q):.4e} | {tail_nm(q):.4e} | {S_nm(q)/tail_nm(q):.4f}"
          f" | {p_loc:.3f} | {(p_loc-2)/2:.3f}")
q_ten = brentq(lambda x: S_nm(x / corr) / tail_nm(x / corr) - 1.1, 8, 50) / corr
print(f"tail within 10% beyond q = {q_ten:.3f} nm^-1 (q*Lambda = {q_ten*corr:.2f})")

# --- size of neglected effects
print("NEGLECTED EFFECTS")
r_step = corr * (-np.log(1 - step_height ** 2 / (2 * rms ** 2))) ** (1 / (2 * H))
print(f"atomic step {step_height:.4f} nm; rms height difference equals it at r = {r_step:.3f} nm")
gx, gw = np.polynomial.legendre.leggauss(40)
q_grid = 0.5 * q_cut * (gx + 1)
slope_sq = 0.5 * q_cut * sum(w * q ** 3 * S_nm(q) for q, w in zip(q_grid, gw)) / (2 * np.pi)
print(f"rms slope up to the atomic cutoff: {np.sqrt(slope_sq):.3f}")

kinetic = const.hbar ** 2 / (2 * const.m_e) / const.e * 1e18    # eV nm^2
kT = const.k * temperature / const.e
fermi_zero = kinetic * k_fermi ** 2 / m_t
fermi_warm = kT * np.log(np.expm1(fermi_zero / kT))
k_warm = np.sqrt(m_t * (fermi_warm + 3 * kT) / kinetic)
print(f"kT = {kT:.4f} eV, Fermi energy at 0 K {fermi_zero:.4f} eV, at 300 K {fermi_warm:.4f} eV")
print(f"2k at 3kT above the 300 K Fermi energy: {2*k_warm:.3f} nm^-1")
bohr = const.value("Bohr radius") * 1e9
q_screen = 4 * m_t / (0.5 * (eps_si + eps_ox) * bohr)
print(f"zero-temperature thin-layer screening: q_s = {q_screen:.3f} nm^-1, scattering power at 2k_F "
      f"divided by {(1 + q_screen/(2*k_fermi))**2:.2f}")

# triangular well with half the surface field; twofold ground, twofold excited, fourfold
charge_field = const.e * density * 1e18 / const.epsilon_0       # V/m times permittivity
well_field = charge_field / eps_si / 2 * 1e-9                    # V/nm
airy = -ai_zeros(2)[0]


def well_level(index, mass):
    return airy[index] * (kinetic / mass) ** (1 / 3) * well_field ** (2 / 3)


ground = well_level(0, m_l)
offsets = np.array([0.0, well_level(1, m_l) - ground, well_level(0, m_t) - ground])
states = np.array([2 * m_t, 2 * m_t, 4 * np.sqrt(m_t * m_l)]) / (2 * np.pi * kinetic)


def populations(fermi):
    return states * kT * np.logaddexp(0.0, (fermi - offsets) / kT)


fermi_all = brentq(lambda e: populations(e).sum() - density, -0.5, 0.5)
share = populations(fermi_all) / density
heavy_k = np.sqrt(m_l * kT / kinetic)
print(f"well field {well_field*10:.3f} MV/cm; offsets: excited {offsets[1]:.4f} eV, "
      f"fourfold {offsets[2]:.4f} eV")
print(f"rough electron shares (triangular well, no depletion charge): ground {share[0]:.3f}, excited {share[1]:.3f}, fourfold {share[2]:.3f}")
print(f"fourfold valleys, heavy axis: 2k at energy kT = {2*heavy_k:.3f} nm^-1")
print(f"oxide field from channel charge: {charge_field/eps_ox*1e-8:.2f} MV/cm")
decay = 1 / (2 * np.sqrt(m_ox * barrier / kinetic))
print(f"density decay length in oxide ({barrier} eV, {m_ox} m_e): {decay:.4f} nm")
print("success")
```

Running it gives:

```
TESTS (Delta = Lambda = 1, dimensionless)
H=0.3: amplitude 3.9507, S/tail at q=100: 0.94499, two-term 0.94428
H=0.5: amplitude 6.2832, S/tail at q=100: 0.99985, two-term 1.00000
H=0.7: amplitude 7.0509, S/tail at q=100: 1.00460, two-term 1.00459
H=0.9: amplitude 3.9814, S/tail at q=100: 1.00253, two-term 1.00253
comparison function s=1.4: |transform/power - 1| at q=10 = 1.5e-10
comparison function s=2.8: |transform/power - 1| at q=10 = 1.1e-09
Gaussian covariance: S(q=6) = 3.8770e-04
spectral exponent p=2.6: structure function ~ r^0.6000
spectral exponent p=3.4: structure function ~ r^1.3980
spectral exponent p=5.0: structure function ~ r^1.9999
line scan, H=0.7: amplitude 2.0099, measured exponent 2.4032
stepped profile: G ~ r^0.9932, periodogram/tail = 1.024
EXAMPLE (rough typical inputs)
rms height 0.2 nm, correlation length 1.5 nm, H = 0.7
density 1.0e+13 cm^-2, temperature 300 K
masses 0.19, 0.92 m_e; permittivities Si 11.7, oxide 3.9
tail amplitude 0.1599 nm^0.6, exponent 3.4
k_F = 0.5605 nm^-1, 2k_F = 1.1210 nm^-1, 2k_F*Lambda = 1.681
atom spacing 0.3840 nm, cutoff pi/a = 8.181 nm^-1
q (nm^-1) | S (nm^4) | tail (nm^4) | S/tail | local p | (p-2)/2
0.500 | 2.7319e-01 | 1.6876e+00 | 0.1619 | 0.522 | -0.739
1.121 | 1.0881e-01 | 1.0842e-01 | 1.0036 | 2.004 | 0.002
2.000 | 2.2012e-02 | 1.5145e-02 | 1.4534 | 3.399 | 0.700
4.000 | 1.7807e-03 | 1.4347e-03 | 1.2411 | 3.660 | 0.830
8.181 | 1.3713e-04 | 1.2598e-04 | 1.0885 | 3.516 | 0.758
tail within 10% beyond q = 7.507 nm^-1 (q*Lambda = 11.26)
NEGLECTED EFFECTS
atomic step 0.1358 nm; rms height difference equals it at r = 0.576 nm
rms slope up to the atomic cutoff: 0.374
kT = 0.0259 eV, Fermi energy at 0 K 0.0630 eV, at 300 K 0.0606 eV
2k at 3kT above the 300 K Fermi energy: 1.660 nm^-1
zero-temperature thin-layer screening: q_s = 1.841 nm^-1, scattering power at 2k_F divided by 6.98
well field 0.773 MV/cm; offsets: excited 0.1099 eV, fourfold 0.1016 eV
rough electron shares (triangular well, no depletion charge): ground 0.778, excited 0.032, fourfold 0.190
fourfold valleys, heavy axis: 2k at energy kT = 1.580 nm^-1
oxide field from channel charge: 4.64 MV/cm
density decay length in oxide (3.1 eV, 0.5 m_e): 0.0784 nm
success
```
